**Compound growth between saturated phases and between pure end members**

The program tests the claim that, at equal integrated diffusivity $D_i$, a compound layer of thickness $x_i=k_i\sqrt t$ grows faster between its two adjacent saturated phases than between pure end members where the neighbouring compounds also grow. The layer growing alone between pure ends lies in between. An explicit simulation of the composition field, with no interface law put in, is asserted to agree within 5% with the derived thicknesses in both couples. The program also asserts that the flux tolls $G_{im}$ (flux through layer $i$ per unit growth of layer $m$) invert the interface balances, that layers started at one common thickness approach the derived parabolic growth, and that poorly conducting neighbours give the lone-layer rate. The ordering is asserted for 357 layers in 100 random systems. For AuSn2 after 100 h, with round diffusivities and rough molar volumes, the output gives 16.43 µm between saturated AuSn and AuSn4, 9.49 µm alone between gold and tin, and 4.20 µm when all three compounds grow. The remaining lines size effects left out of the model, using rough or round inputs.

## Verification by program

```python
"""
Result under test: at equal integrated diffusivity a compound layer grows
faster between its two adjacent saturated phases than between pure end members
where the neighbouring compounds grow too:
    k(pure ends, neighbours grow) < k(pure ends, alone) < k(saturated neighbours)
with thickness x = k sqrt(t).

Symbols
  comps : B fractions, left end member, compounds, right end member
  d     : integrated diffusivity of each compound, um^2/h
  v     : molar volume per mole of atoms, relative to AuSn2
  xi    : x / v, layer thickness counted in atoms
  g     : d / v^2, so the B flux through a layer is g / xi
  toll  : toll[i, j] = flux through layer i needed per unit growth of layer j
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import Boltzmann, elementary_charge


def layer_rates(flux, comps, drain=0.0):
    """Growth rates of xi from B conservation at every interface."""
    leftward = np.concatenate([[0.0], flux, [drain]])
    velocity = (leftward[:-1] - leftward[1:]) / np.diff(comps)
    return np.diff(velocity)


def toll_matrix(comps):
    inner = comps[1:-1]
    low = np.minimum.outer(inner, inner) - comps[0]
    high = comps[-1] - np.maximum.outer(inner, inner)
    return low * high / (comps[-1] - comps[0])


def growth_constants(comps, d, v, drain=0.0):
    """Parabolic constants k; drain * t**-0.5 is the flux in the right end."""
    g = d / v**2
    toll = toll_matrix(comps)
    extra = 2 * drain * (comps[1:-1] - comps[0]) / (comps[-1] - comps[0])
    kappa = np.sqrt(2 * g / np.diag(toll))
    for _ in range(20000):
        old = kappa.copy()
        for i in range(len(g)):
            c = toll[i] @ kappa - toll[i, i] * kappa[i] + extra[i]
            # root of toll*kappa^2 + c*kappa = 2g, written without cancellation
            kappa[i] = 4 * g[i] / (c + np.sqrt(c * c + 8 * toll[i, i] * g[i]))
        if np.max(np.abs(kappa / old - 1)) < 1e-14:
            break
    # the solution must obey the local interface balances
    rates = layer_rates(g / kappa, comps, drain)
    assert np.allclose(rates, kappa / 2, rtol=1e-6, atol=1e-7 * kappa.max())
    return kappa * v


def simulate(comps, d, v, cell, time, n_left=80, n_right=160):
    """Explicit diffusion of the composition field; no interface law is used.
    Each compound has a finite homogeneity range, gaps have no diffusivity."""
    g = d / v**2
    steepness = 20.0
    width = g / steepness
    inner = comps[1:-1]
    edges = np.column_stack([inner - width / 2, inner + width / 2]).ravel()
    knots = np.concatenate([[comps[0]], edges, [comps[-1]]])
    assert np.all(np.diff(knots) > 0)
    potential = np.repeat(np.cumsum(np.concatenate([[0.0], g])), 2)
    steps = int(np.ceil(time * steepness / (0.4 * cell**2)))
    r = time / steps / cell**2
    field = np.concatenate([np.full(n_left, comps[0]),
                            np.full(n_right, comps[-1])])
    for _ in range(steps):
        p = np.interp(field, knots, potential)
        flow = r * (p[1:] - p[:-1])
        field[:-1] += flow
        field[1:] -= flow
    assert abs(field[0] - comps[0]) < 1e-9 and abs(field[-1] - comps[-1]) < 1e-9
    thickness = []
    for i in range(len(g)):
        weight = np.zeros(len(knots))
        weight[2 * i + 1:2 * i + 3] = 1.0
        thickness.append(v[i] * cell * np.interp(field, knots, weight).sum())
    return np.array(thickness), width


def integrate_layers(comps, d, v, start, t0, t1, barrier=0.0):
    """Thicknesses at t1 from given ones at t0; barrier is an added length."""
    g = d / v**2

    def slope(t, u):
        xi = np.exp(u)
        return layer_rates(g / (xi + barrier / v), comps) / xi

    run = solve_ivp(slope, (t0, t1), np.log(start / v), method="Radau",
                    rtol=1e-8, atol=1e-10)
    assert run.success
    return np.exp(run.y[:, -1]) * v


# ---- example: gold-tin, rough regime of solid-state ageing near 430 K ----
names = ["AuSn", "AuSn2", "AuSn4"]
full = np.array([0.0, 1 / 2, 2 / 3, 4 / 5, 1.0])
d = np.array([0.2, 0.1, 0.4])                # um^2/h, round
volume = np.array([13.0, 14.0, 15.0])        # cm^3/mol of atoms, rough
v = volume / volume[1]
hours, kelvin = 100.0, 430.0
root_t = np.sqrt(hours)
near = full[1:4]
one = np.array([1.0])

k_full = growth_constants(full, d, v)
k_near = growth_constants(near, d[1:2], one)[0]
k_alone = growth_constants(full[[0, 2, 4]], d[1:2], one)[0]
x_full, x_near, x_alone = k_full * root_t, k_near * root_t, k_alone * root_t
assert k_full[1] < k_alone < k_near

# ---- the flux tolls are the inverse of the local interface balances ----
local = np.column_stack([layer_rates(e, full) for e in np.eye(3)])
toll = toll_matrix(full)
assert np.allclose(np.linalg.inv(local), toll, rtol=1e-10)
assert np.all(toll > 0)

# ---- composition-field simulation of both couples ----
# tolerance: about 20 cells in the thinnest layer and finite phase widths
cell = x_full[1] / 20
sim_full, widths = simulate(full, d, v, cell, hours)
sim_near, _ = simulate(near, d[1:2], one, cell, hours)
assert np.allclose(sim_full, x_full, rtol=0.05)
assert abs(sim_near[0] / x_near - 1) < 0.05

# ---- parabolic growth is reached from unrelated starting thicknesses ----
late = integrate_layers(full, d, v, np.array([2.0, 2.0, 2.0]), 0.0, 1e6)
assert np.allclose(late / 1e3, k_full, rtol=1e-3)

# ---- poorly conducting neighbours give the lone-layer rate ----
k_poor = growth_constants(full, d * np.array([1e-8, 1, 1e-8]), v)
assert abs(k_poor[1] / k_alone - 1) < 1e-5
assert k_poor[1] < 0.9 * k_near
poor_flux = d / v * np.array([1e-8, 1, 1e-8]) / k_poor
assert poor_flux[0] > 0.1 * poor_flux[1] and poor_flux[2] > 0.1 * poor_flux[1]

# ---- ordering in random systems ----
rng = np.random.default_rng(7)
n_random, n_layers = 100, 0
for _ in range(n_random):
    n = int(rng.integers(2, 6))
    gaps = rng.uniform(0.1, 1.0, n + 1)
    c = np.concatenate([[0.0], np.cumsum(gaps) / gaps.sum()])
    dr = 10 ** rng.uniform(-1.5, 1.5, n)
    vr = rng.uniform(0.7, 1.4, n)
    kr = growth_constants(c, dr, vr)
    for i in range(n):
        alone = growth_constants(c[[0, i + 1, n + 1]], dr[i:i+1], vr[i:i+1])[0]
        saturated = np.sqrt(2 * dr[i] * (1 / (c[i+1] - c[i])
                                        + 1 / (c[i+2] - c[i+1])))
        assert kr[i] < alone < saturated
        n_layers += 1

# ---- formation, consumption and flux shares for AuSn2 ----
flux = d / (v * x_full)
gap_left, gap_right = np.diff(near)
gross = flux[1] * (1 / gap_left + 1 / gap_right)
loss_left, loss_right = flux[0] / gap_left, flux[2] / gap_right
net = gross - loss_left - loss_right
assert abs(net / (x_full[1] / (2 * hours)) - 1) < 1e-6
claims = toll[1] * k_full / v
shares = claims / claims.sum()
toll_near = toll_matrix(near)[0, 0]
toll_factor = toll_near / toll[1, 1]
speed_squared = (k_full[1] / k_near)**2
assert abs(toll_factor * shares[1] / speed_squared - 1) < 1e-8

# ---- sizes of neglected effects; material inputs are rough ----
gold_in_tin = 1e-12                          # m^2/s, rough
solubility = 1e-3                            # Au fraction in tin, rough
tin_volume = 16.0                            # cm^3/mol, rough
drain = (solubility * np.sqrt(gold_in_tin * 1e12 * 3600 / np.pi)
         * volume[1] / tin_volume)
comps_drain = full.copy()
comps_drain[-1] = 1 - solubility
x_drain = growth_constants(comps_drain, d, v, drain)[1] * root_t

prefactor, barrier_energy = 4e-6, 1.5        # m^2/s and eV, rough, Sn in Au
thermal = Boltzmann * kelvin / elementary_charge
tin_in_gold = prefactor * np.exp(-barrier_energy / thermal)
depth_gold = np.sqrt(tin_in_gold * hours * 3600) * 1e9

d_extra, volume_extra = 0.01, 11.0           # Au5Sn, round and rough
x_extra = growth_constants(np.insert(full, 1, 1 / 6), np.insert(d, 0, d_extra),
                           np.insert(v, 0, volume_extra / volume[1]))[2] * root_t

barrier = 0.2                                # um of layer, round
x_bar = integrate_layers(full, d, v, k_full.copy(), 1.0, hours, barrier)[1]
x_bar_near = -barrier + np.sqrt(barrier**2 + x_near**2)

for name, comp, di, vol in zip(names, full[1:4], d, volume):
    print(f"{name}: Sn fraction {comp:.4f}, D_int {di:.2f} um^2/h, "
          f"volume {vol:.0f} cm^3/mol atoms")
print(f"D_int of AuSn2 converted: {d[1] * 1e-12 / 3600:.2e} m^2/s")
print(f"time {hours:.0f} h, temperature {kelvin:.0f} K")
print(f"k of AuSn2, saturated neighbours: {k_near:.4f} um/h^0.5")
print(f"k of AuSn2, pure ends, alone: {k_alone:.4f} um/h^0.5")
print(f"k of AuSn2, pure ends, neighbours grow: {k_full[1]:.4f} um/h^0.5")
print(f"AuSn2 thickness, saturated neighbours: {x_near:.2f} um")
print(f"AuSn2 thickness, pure ends, alone: {x_alone:.2f} um")
for name, x in zip(names, x_full):
    print(f"{name} thickness, Au/Sn couple: {x:.2f} um")
print(f"whole reaction zone, Au/Sn couple: {x_full.sum():.2f} um")
print(f"thickness ratio saturated/Au-Sn couple: {x_near / x_full[1]:.3f}")
print(f"simulated AuSn2, saturated neighbours: {sim_near[0]:.2f} um")
print("simulated AuSn, AuSn2, AuSn4 in Au/Sn: "
      + ", ".join(f"{x:.2f}" for x in sim_full) + " um")
print("phase widths in simulation (Sn fraction): "
      + ", ".join(f"{w:.4f}" for w in widths))
print("AuSn2 in the Au/Sn couple at the stated time:")
print(f"  gross formation {gross:.4f} um/h")
print(f"  consumed by AuSn {loss_left:.4f} um/h")
print(f"  consumed by AuSn4 {loss_right:.4f} um/h")
print(f"  net growth {net:.4f} um/h")
print(f"toll of AuSn2, saturated neighbours: {toll_near:.4f}")
print(f"toll of AuSn2, pure ends: {toll[1, 1]:.4f}")
print("flux through AuSn2 claimed by AuSn, AuSn2, AuSn4: "
      + ", ".join(f"{s:.4f}" for s in shares))
print(f"squared speed ratio {speed_squared:.4f} = toll factor "
      f"{toll_factor:.4f} x own share {shares[1]:.4f}")
print(f"poor neighbours (D_int x 1e-8): k of AuSn2 {k_poor[1]:.4f} um/h^0.5")
print(f"random systems {n_random}, layers compared {n_layers}")
print(f"rough inputs, Au in Sn: D {gold_in_tin:.0e} m^2/s, "
      f"solubility {solubility:.0e}, Sn volume {tin_volume:.0f} cm^3/mol")
print(f"AuSn2 in Au/Sn with Au dissolving in Sn: {x_drain:.2f} um")
print(f"rough inputs, Sn in Au: D0 {prefactor:.0e} m^2/s, "
      f"energy {barrier_energy:.1f} eV")
print(f"penetration of Sn into Au lattice: {depth_gold:.2f} nm")
print(f"Au5Sn inputs: D_int {d_extra:.2f} um^2/h, "
      f"volume {volume_extra:.0f} cm^3/mol atoms")
print(f"AuSn2 in Au/Sn with Au5Sn also growing: {x_extra:.2f} um")
print(f"interface barrier worth {barrier:.1f} um of each layer, "
      "Au/Sn run started from 1 h parabolic layers:")
print(f"  AuSn2 saturated {x_bar_near:.2f} um, Au/Sn {x_bar:.2f} um, "
      f"ratio {x_bar_near / x_bar:.3f}")
print(f"fall of AuSn2 D_int that cancels the gain: {1 / speed_squared:.2f} times")
print("every check passed")
```

Printed output:

```
AuSn: Sn fraction 0.5000, D_int 0.20 um^2/h, volume 13 cm^3/mol atoms
AuSn2: Sn fraction 0.6667, D_int 0.10 um^2/h, volume 14 cm^3/mol atoms
AuSn4: Sn fraction 0.8000, D_int 0.40 um^2/h, volume 15 cm^3/mol atoms
D_int of AuSn2 converted: 2.78e-17 m^2/s
time 100 h, temperature 430 K
k of AuSn2, saturated neighbours: 1.6432 um/h^0.5
k of AuSn2, pure ends, alone: 0.9487 um/h^0.5
k of AuSn2, pure ends, neighbours grow: 0.4197 um/h^0.5
AuSn2 thickness, saturated neighbours: 16.43 um
AuSn2 thickness, pure ends, alone: 9.49 um
AuSn thickness, Au/Sn couple: 9.00 um
AuSn2 thickness, Au/Sn couple: 4.20 um
AuSn4 thickness, Au/Sn couple: 17.82 um
whole reaction zone, Au/Sn couple: 31.02 um
thickness ratio saturated/Au-Sn couple: 3.915
simulated AuSn2, saturated neighbours: 16.53 um
simulated AuSn, AuSn2, AuSn4 in Au/Sn: 8.95, 4.23, 17.98 um
phase widths in simulation (Sn fraction): 0.0116, 0.0050, 0.0174
AuSn2 in the Au/Sn couple at the stated time:
  gross formation 0.3217 um/h
  consumed by AuSn 0.1436 um/h
  consumed by AuSn4 0.1571 um/h
  net growth 0.0210 um/h
toll of AuSn2, saturated neighbours: 0.0741
toll of AuSn2, pure ends: 0.2222
flux through AuSn2 claimed by AuSn, AuSn2, AuSn4: 0.3390, 0.1957, 0.4653
squared speed ratio 0.0652 = toll factor 0.3333 x own share 0.1957
poor neighbours (D_int x 1e-8): k of AuSn2 0.9487 um/h^0.5
random systems 100, layers compared 357
rough inputs, Au in Sn: D 1e-12 m^2/s, solubility 1e-03, Sn volume 16 cm^3/mol
AuSn2 in Au/Sn with Au dissolving in Sn: 4.04 um
rough inputs, Sn in Au: D0 4e-06 m^2/s, energy 1.5 eV
penetration of Sn into Au lattice: 1.94 nm
Au5Sn inputs: D_int 0.01 um^2/h, volume 11 cm^3/mol atoms
AuSn2 in Au/Sn with Au5Sn also growing: 4.15 um
interface barrier worth 0.2 um of each layer, Au/Sn run started from 1 h parabolic layers:
  AuSn2 saturated 16.23 um, Au/Sn 4.01 um, ratio 4.052
fall of AuSn2 D_int that cancels the gain: 15.33 times
every check passed
```
